# Finite-cell bias of the Warren–Cowley parameter for randomly permuted cations: a program that tests the result

```python
"""
Result under test: when cation labels are randomly permuted over N fixed sites,
the unlike-pair Warren-Cowley parameter alpha_AB = 1 - P(B|A)/c_B has the mean
-1/(N-1), not zero, as long as no site is its own periodic neighbour. In the
pooled convention below, a covariance term is added where coordination varies.
Symbols: W[i,j] = number of times site j (with periodic images) is a neighbour
of site i; z = row sums of W (coordination); a, b = 0/1 indicators of species
A and B; X = number of A-B neighbour pairs; Z_A = summed coordination of A.
Three conventions are compared:
  fixed  : X divided by N c_A c_B mean(z)
  site   : B share of the neighbours, averaged site by site over A
  pooled : X divided by Z_A
Lengths are in nm, energies in eV or meV, temperature in K.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import minimize

rng = np.random.default_rng(48)


def neighbour_counts(positions, edge, cutoff):
    """Count neighbours within the cutoff, including periodic images."""
    counts = np.zeros((len(positions), len(positions)))
    difference = positions[None, :, :] - positions[:, None, :]
    for shift in itertools.product(range(-2, 3), repeat=3):
        r = np.linalg.norm(difference + edge * np.array(shift), axis=2)
        counts += (r < cutoff) & (r > 1e-9)
    return counts


def pair_data(W, a, b):
    """Return alpha in the three conventions, then X and Z_A, per labeling."""
    n = W.shape[0]
    z = W.sum(axis=1)
    n_a, n_b = a.sum(axis=1), b.sum(axis=1)
    X = ((a @ W) * b).sum(axis=1)
    Z_A = a @ z
    fixed = 1 - X * n / (n_a * n_b * z.mean())
    site = 1 - (((a / z) @ W) * b).sum(axis=1) / n_a * n / n_b
    pooled = 1 - X / Z_A * n / n_b
    return fixed, site, pooled, X, Z_A


def pair_count_variance(W, n_a, n_b):
    """Variance of X under random permutation on a simple graph."""
    n = W.shape[0]
    z = W.sum(axis=1)
    m = z.sum() / 2
    sharing = (z * (z - 1)).sum() / 2
    disjoint = m * (m - 1) / 2 - sharing
    f2 = n * (n - 1)
    f3 = f2 * (n - 2)
    f4 = f3 * (n - 3)
    mean = 2 * m * n_a * n_b / f2
    square = (mean + 2 * sharing * n_a * n_b * (n_a + n_b - 2) / f3
              + 8 * disjoint * n_a * (n_a - 1) * n_b * (n_b - 1) / f4)
    return square - mean**2


def graph(n, edges):
    W = np.zeros((n, n))
    for i, j in edges:
        W[i, j] = W[j, i] = 1
    return W


# ---- Exhaustive enumeration on six-site graphs --------------------------
n6 = 6
star = graph(n6, [(0, j) for j in range(1, n6)])
ring = graph(n6, [(j, (j + 1) % n6) for j in range(n6)])
irregular = graph(n6, [(0, 1), (1, 2), (2, 3), (3, 4), (4, 5), (1, 4), (1, 3)])
small_periodic = neighbour_counts(rng.random((n6, 3)), 1.0, 1.2)
self_small = np.trace(small_periodic) / small_periodic.sum()
assert self_small > 0

for composition in [(2, 2, 2), (1, 2, 3), (3, 2, 1), (2, 4, 0)]:
    base = np.repeat([0, 1, 2], composition)
    labels = np.array(sorted(set(itertools.permutations(base.tolist()))))
    a, b = (labels == 0).astype(float), (labels == 1).astype(float)
    n_a, n_b = composition[:2]
    for W in (star, ring, irregular):
        fixed, site, pooled, X, Z_A = pair_data(W, a, b)
        assert abs(fixed.mean() + 1 / (n6 - 1)) < 1e-12
        assert abs(site.mean() + 1 / (n6 - 1)) < 1e-12
        R = X / Z_A
        covariance = np.mean((R - R.mean()) * (Z_A - Z_A.mean()))
        predicted = -1 / (n6 - 1) + covariance / (n_b / n6 * Z_A.mean())
        assert abs(pooled.mean() - predicted) < 1e-12
        assert abs(X.var() - pair_count_variance(W, n_a, n_b)) < 1e-10
        like = pair_data(W, a, a)
        like_formula = (n6 - n_a) / (n_a * (n6 - 1))
        assert abs(like[0].mean() - like_formula) < 1e-12
        assert abs(like[1].mean() - like_formula) < 1e-12
        if W is ring:
            assert abs(pooled.mean() + 1 / (n6 - 1)) < 1e-12
        if W is star and composition == (2, 2, 2):
            star_pooled, star_site = pooled.mean(), site.mean()
    with_images = pair_data(small_periodic, a, b)[0].mean()
    assert abs(with_images - (self_small * n6 - 1) / (n6 - 1)) < 1e-12
assert abs(star_pooled - star_site) > 0.05

# Independent draws, X divided by N c_A c_B mean(z): the mean alpha is zero if c_A
# and c_B are both nominal, and -1/(N-1) if both are realised. A neighbour fraction
# P(B|A) formed draw by draw keeps an offset even when divided by the nominal c_B.
nominal = np.array([1 / 2, 1 / 3, 1 / 6])
labels = np.array(list(itertools.product(range(3), repeat=n6)))
probability = nominal[labels].prod(axis=1)
a, b = (labels == 0).astype(float), (labels == 1).astype(float)
X = ((a @ irregular) * b).sum(axis=1)
pairs_nominal = irregular.sum() * nominal[0] * nominal[1]
independent_nominal = np.sum(probability * (1 - X / pairs_nominal))
present = (a.sum(axis=1) > 0) & (b.sum(axis=1) > 0)
realised = pair_data(irregular, a[present], b[present])[0] if False else (
    1 - X[present] * n6 / (a[present].sum(axis=1) * b[present].sum(axis=1)
                           * irregular.sum(axis=1).mean()))
independent_realised = np.average(realised, weights=probability[present])
assert abs(independent_nominal) < 1e-12
assert abs(independent_realised + 1 / (n6 - 1)) < 1e-12

# ---- Model cell of amorphous In-Ga-Zn oxide -----------------------------
formula_units = 16
N = 3 * formula_units
N_A = N_B = formula_units
density = 6.0                                        # g/cm3, rough
molar_mass = 114.818 + 69.723 + 65.38 + 4 * 15.999   # g/mol
volume = formula_units * molar_mass / constants.N_A / density * 1e21
edge = volume ** (1 / 3)
spacing = 0.31                                       # nm, chosen
cutoff, cutoff_2, cutoff_long = 0.40, 0.50, 1.20     # nm
upper = np.triu_indices(N, 1)


def overlap_energy(flat):
    """Soft repulsion that pushes sites apart to the chosen spacing."""
    p = flat.reshape(N, 3)
    d = p[upper[0]] - p[upper[1]]
    d -= edge * np.round(d / edge)
    r = np.maximum(np.linalg.norm(d, axis=1), 1e-9)
    overlap = np.maximum(1 - r / spacing, 0)
    force = (-2 * overlap / (spacing * r))[:, None] * d
    gradient = np.zeros((N, 3))
    np.add.at(gradient, upper[0], force)
    np.add.at(gradient, upper[1], -force)
    return np.sum(overlap**2), gradient.ravel()


packing = minimize(overlap_energy, rng.random(3 * N) * edge, jac=True,
                   method="L-BFGS-B",
                   options={"maxiter": 3000, "ftol": 1e-15, "gtol": 1e-9})
sites = packing.x.reshape(N, 3) % edge
delta = sites[upper[0]] - sites[upper[1]]
delta -= edge * np.round(delta / edge)
closest = np.linalg.norm(delta, axis=1).min()
assert closest > 0.28

W1 = neighbour_counts(sites, edge, cutoff)
W2 = neighbour_counts(sites, edge, cutoff_2)
W_long = neighbour_counts(sites, edge, cutoff_long)
for W in (W1, W2):
    assert np.trace(W) == 0 and W.max() == 1 and W.sum(axis=1).min() > 0
z = W1.sum(axis=1)

# ---- Random permutations of the 48 labels -------------------------------
base = np.repeat(np.arange(3, dtype=np.int8), formula_units)
batches, batch_size = 8, 50000
collected = []
for _ in range(batches):
    labels = rng.permuted(np.tile(base, (batch_size, 1)), axis=1)
    a, b = (labels == 0).astype(float), (labels == 1).astype(float)
    first = pair_data(W1, a, b)
    second = pair_data(W2, a, b)[0]
    like = pair_data(W1, a, a)[0]
    collected.append(np.array([*first, second, like]))
fixed, site, pooled, X, Z_A, fixed_2, like = np.concatenate(collected, axis=1)
samples = len(fixed)


def standard_error(values):
    return values.std() / np.sqrt(len(values))


bias = -1 / (N - 1)
like_bias = (N - N_A) / (N_A * (N - 1))
for values, expected in [(fixed, bias), (site, bias), (fixed_2, bias),
                         (like, like_bias)]:
    assert abs(values.mean() - expected) < 5 * standard_error(values)
    assert abs(values.mean()) > 20 * standard_error(values)

c_A, c_B = N_A / N, N_B / N
n0 = N * c_A * c_B * z.mean()
sigma = np.sqrt(pair_count_variance(W1, N_A, N_B)) / n0
assert abs(fixed.std() / sigma - 1) < 0.01
labelings_needed = (sigma / bias) ** 2

R = X / Z_A
pooled_shift = np.cov(R, Z_A)[0, 1] / (c_B * N_A * z.mean())
self_fraction = np.trace(W_long) / W_long.sum()
long_bias = (self_fraction * N - 1) / (N - 1)

# ---- Chemical preference: energy w for each In-Ga neighbour pair --------
temperature = 1000.0
kT = constants.k * temperature / constants.e


def reweighted_alpha(w):
    weights = np.exp(-w / kT * (X - X.mean()))
    return np.average(fixed, weights=weights)


w_cancel = -bias * kT / (n0 * sigma**2)
alpha_cancel = reweighted_alpha(w_cancel)
assert abs(alpha_cancel) < 0.06 * abs(bias)
w_trial = 0.020
alpha_trial_linear = bias + w_trial * n0 * sigma**2 / kT
alpha_trial = reweighted_alpha(w_trial)

observed = -0.10
corrected = ((N - 1) * observed + 1) / N
corrected_samples = 1 - (1 - fixed) * c_B / (N_B / (N - 1))
assert abs(corrected_samples.mean()) < 5 * standard_error(corrected_samples)

# ---- Output -------------------------------------------------------------
print(f"Six-site star, site-averaged mean alpha: {star_site:.6f}")
print(f"Six-site star, pooled mean alpha: {star_pooled:.6f}")
print(f"Six sites, independent draws, fixed normaliser, nominal c_A and c_B: {abs(independent_nominal):.6f}")
print(f"Six sites, independent draws, realised c: {independent_realised:.6f}")
print(f"Cations N: {N}; In: {N_A}; Ga: {N_B}; Zn: {N - N_A - N_B}")
print(f"Density (rough input): {density:.1f} g/cm3")
print(f"Molar mass of InGaZnO4: {molar_mass:.3f} g/mol")
print(f"Cell volume: {volume:.4f} nm3; cube edge: {edge:.4f} nm")
print(f"Target site spacing: {spacing:.2f} nm; closest pair: {closest:.4f} nm")
print(f"Neighbour cutoff: {cutoff:.2f} nm; second cutoff: {cutoff_2:.2f} nm")
print(f"Coordination at first cutoff: mean {z.mean():.3f}, "
      f"s.d. {z.std():.3f}, min {z.min():.0f}, max {z.max():.0f}")
print(f"Mean coordination at second cutoff: {W2.sum(axis=1).mean():.3f}")
print(f"Ga concentration c_B: {c_B:.6f}")
print(f"Chance that a neighbour of In is Ga: {N_B / (N - 1):.6f}")
print(f"Expected alpha(In-Ga), formula: {bias:.6f}")
print(f"Expected alpha(In-In), formula: {like_bias:.6f}")
print(f"Random permutations sampled: {samples}")
print(f"Sampled alpha(In-Ga), fixed normaliser: {fixed.mean():.5f} "
      f"+/- {standard_error(fixed):.5f}")
print(f"Sampled alpha(In-Ga), site-averaged: {site.mean():.5f} "
      f"+/- {standard_error(site):.5f}")
print(f"Sampled alpha(In-Ga), second cutoff: {fixed_2.mean():.5f} "
      f"+/- {standard_error(fixed_2):.5f}")
print(f"Sampled alpha(In-In): {like.mean():.5f} +/- {standard_error(like):.5f}")
print(f"In-Ga pairs, reference n0: {n0:.3f}; "
      f"expected under permutation: {n0 * N / (N - 1):.3f}")
print(f"Single-labeling s.d. of alpha, formula: {sigma:.5f}")
print(f"Single-labeling s.d. of alpha, sampled: {fixed.std():.5f}")
print(f"Ratio s.d. / |bias|: {sigma / abs(bias):.3f}")
print(f"Labelings for standard error = |bias|: {labelings_needed:.1f}")
print(f"Labelings for standard error = |bias|/3: {9 * labelings_needed:.1f}")
print(f"Pooled-ratio shift of mean alpha: {pooled_shift:.6f}")
print(f"Pooled-ratio mean alpha: {bias + pooled_shift:.6f}")
print(f"Long cutoff: {cutoff_long:.2f} nm; self-image share: {self_fraction:.6f}")
print(f"Expected alpha at long cutoff: {long_bias:.6f}")
print(f"Label freeze-in temperature (chosen): {temperature:.0f} K; "
      f"kT: {1000 * kT:.2f} meV")
print(f"Pair energy cancelling the bias, first order: {1000 * w_cancel:.3f} meV")
print(f"Reweighted alpha at that energy: {alpha_cancel:.5f}")
print(f"Trial pair energy (chosen): {1000 * w_trial:.0f} meV")
print(f"Alpha at trial energy, first order: {alpha_trial_linear:.4f}")
print(f"Alpha at trial energy, reweighted: {alpha_trial:.4f}")
print(f"Illustrative observed alpha: {observed:.4f}; corrected: {corrected:.4f}")
for size in (24, 96, 192, 384):
    print(f"Expected unlike-pair alpha for N = {size}: {-1 / (size - 1):.6f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Six-site star, site-averaged mean alpha: -0.200000
Six-site star, pooled mean alpha: -0.333333
Six sites, independent draws, fixed normaliser, nominal c_A and c_B: 0.000000
Six sites, independent draws, realised c: -0.200000
Cations N: 48; In: 16; Ga: 16; Zn: 16
Density (rough input): 6.0 g/cm3
Molar mass of InGaZnO4: 313.917 g/mol
Cell volume: 1.3901 nm3; cube edge: 1.1160 nm
Target site spacing: 0.31 nm; closest pair: 0.3100 nm
Neighbour cutoff: 0.40 nm; second cutoff: 0.50 nm
Coordination at first cutoff: mean 9.417, s.d. 1.239, min 6, max 11
Mean coordination at second cutoff: 15.958
Ga concentration c_B: 0.333333
Chance that a neighbour of In is Ga: 0.340426
Expected alpha(In-Ga), formula: -0.021277
Expected alpha(In-In), formula: 0.042553
Random permutations sampled: 400000
Sampled alpha(In-Ga), fixed normaliser: -0.02117 +/- 0.00016
Sampled alpha(In-Ga), site-averaged: -0.02124 +/- 0.00016
Sampled alpha(In-Ga), second cutoff: -0.02128 +/- 0.00011
Sampled alpha(In-In): 0.04278 +/- 0.00021
In-Ga pairs, reference n0: 50.222; expected under permutation: 51.291
Single-labeling s.d. of alpha, formula: 0.09956
Single-labeling s.d. of alpha, sampled: 0.09953
Ratio s.d. / |bias|: 4.679
Labelings for standard error = |bias|: 21.9
Labelings for standard error = |bias|/3: 197.0
Pooled-ratio shift of mean alpha: -0.000368
Pooled-ratio mean alpha: -0.021645
Long cutoff: 1.20 nm; self-image share: 0.024008
Expected alpha at long cutoff: 0.003242
Label freeze-in temperature (chosen): 1000 K; kT: 86.17 meV
Pair energy cancelling the bias, first order: 3.683 meV
Reweighted alpha at that energy: 0.00043
Trial pair energy (chosen): 20 meV
Alpha at trial energy, first order: 0.0943
Alpha at trial energy, reweighted: 0.1044
Illustrative observed alpha: -0.1000; corrected: -0.0771
Expected unlike-pair alpha for N = 24: -0.043478
Expected unlike-pair alpha for N = 96: -0.010526
Expected unlike-pair alpha for N = 192: -0.005236
Expected unlike-pair alpha for N = 384: -0.002611
ALL CHECKS PASSED
```
